# Foil thickness from the log-ratio of total and zero-loss intensities: verification in Python

```python
# RESULT UNDER TEST: t/lambda = ln(I_t/I_0) for a foil of thickness t.
# lambda: mean free path for inelastic events with losses outside the
# zero-loss peak; I_0: electrons in that peak, phonon losses included;
# I_t: all recorded electrons, zero-loss peak included.
# x = t/lambda is the mean number of these inelastic events per electron.
# The spectrum is made by integrating a transport equation through the foil,
# without using the Poisson law or the log-ratio formula.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.signal import fftconvolve

rng = np.random.default_rng(12345)

# Inputs: rough typical values for silicon at 200 keV, and round choices
mfp = 150.0            # nm
thickness = 90.0       # nm
peak, width = 17.0, 4.0    # eV, single-loss peak and its width
beam_energy = 200e3    # eV
resolution = 1.0       # eV, full width at half maximum
split = 4.0            # eV, upper edge of the zero-loss window
removal_length = 500.0     # nm, elastic removal; round choice, not a silicon value
aperture, cutoff = 5.0, 10.0   # mrad
spread = 30.0          # nm, half-range of thickness under the beam
surface_prob = 0.02    # extra events per face, rough upper estimate
counts = 10**6         # recorded electrons
x_true = thickness / mfp

# Event-number distribution from many thin layers
def layered_orders(x, layers, later_rate=1.0):
    rate = np.full(40, later_rate)
    rate[0] = 1.0
    prob = np.zeros(40)
    prob[0] = 1.0
    for _ in range(layers):
        moved = prob * rate * x / layers
        prob = prob - moved
        prob[1:] += moved[:-1]
    return prob

poisson = np.array([x_true**n * math.exp(-x_true) / math.factorial(n)
                    for n in range(40)])
coarse = layered_orders(x_true, 2000)
fine = layered_orders(x_true, 4000)
orders = 2 * fine - coarse          # removes the first-order layer error
assert np.max(np.abs(orders - poisson)) < 1e-6
error_ratio = (coarse[0] - poisson[0]) / (fine[0] - poisson[0])
assert abs(error_ratio - 2) < 0.01
# A different rate after the first event changes P_1 but not P_0 or the sum
altered = 2 * layered_orders(x_true, 4000, 3.0) - layered_orders(x_true, 2000, 3.0)
assert abs(altered[0] - poisson[0]) < 1e-6
assert abs(altered.sum() - 1) < 1e-9
assert abs(altered[1] - poisson[1]) > 0.05

# Transport of the energy-loss distribution through the foil
step = 0.25                          # eV
loss = np.arange(0, 400 + step / 2, step)
drude = loss * width * peak**2 / ((loss**2 - peak**2)**2 + (loss * width)**2)
drude /= drude.sum()
box = ((loss >= 10) & (loss <= 40)).astype(float)
box /= box.sum()

def scatter(spectrum, shape):
    return fftconvolve(spectrum, shape)[:len(loss)]

def transport(t, shape, kept=1.0, removal=0.0, start=None):
    """kept: share of scattered electrons retained; removal: rate in 1/nm."""
    f = np.zeros(len(loss))
    f[0] = 1.0
    if start is not None:
        f = start.copy()
    n_steps = 100
    h = t / n_steps
    def slope(g):
        return (kept * scatter(g, shape) - g) / mfp - removal * g
    for _ in range(n_steps):
        k1 = slope(f)
        k2 = slope(f + h * k1 / 2)
        k3 = slope(f + h * k2 / 2)
        k4 = slope(f + h * k3)
        f = f + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return f

def log_ratio(f):
    return math.log(f.sum() / f[0])

# Each shape is normalized on the grid, so no single event loses over 400 eV.
# Tolerance 2e-4: for a few electrons, repeated losses add up to more than that
for t_test in (30.0, 90.0, 300.0):
    for shape in (drude, box):
        assert abs(log_ratio(transport(t_test, shape)) - t_test / mfp) < 2e-4
ideal = transport(thickness, drude)
x_ideal = log_ratio(ideal)

# Elastic removal at the same rate for all electrons, with or without loss,
# cancels in the ratio, but not against the incident beam
removed = transport(thickness, drude, removal=1 / removal_length)
x_removed = log_ratio(removed)
x_incident = -math.log(removed[0])
assert abs(x_removed - x_true) < 2e-4
assert abs(x_incident - x_true - thickness / removal_length) < 1e-6

# Finite resolution and finite energy window. The 0.25 eV bins carry each window
# half a bin past its edge, which shifts the thicknesses by up to about 0.03 nm
offset = np.arange(-10, 10 + step / 2, step)
sigma = resolution / (2 * math.sqrt(2 * math.log(2)))
gauss = np.exp(-offset**2 / (2 * sigma**2))
gauss /= gauss.sum()
recorded = fftconvolve(ideal, gauss)
axis = np.arange(len(recorded)) * step - 10
zero_loss = recorded[axis <= split].sum()
windows = (50, 100, 400)
totals = [recorded[axis <= w].sum() for w in windows]
x_window = [math.log(total / zero_loss) for total in totals]
assert x_window[0] < x_window[1] < x_window[2]
assert abs(x_window[2] - x_true) < 0.01

# Characteristic angle, checked by the momentum lost in forward scattering
rest = const.m_e * const.c**2 / const.e
gamma = 1 + beam_energy / rest
beta2 = 1 - 1 / gamma**2
theta_e = 1e3 * peak / (gamma * rest * beta2)       # mrad
def momentum(kinetic):
    return math.sqrt(kinetic * (kinetic + 2 * rest))
forward = 1e3 * (1 - momentum(beam_energy - peak) / momentum(beam_energy))
assert abs(forward / theta_e - 1) < 1e-3

# Accepted fraction for one event: formula against quadrature
accepted = (math.log(1 + (aperture / theta_e)**2)
            / math.log(1 + (cutoff / theta_e)**2))
def ring(theta):
    return theta / (theta**2 + theta_e**2)
inner = quad(ring, 0, aperture, points=[theta_e, 10 * theta_e])[0]
outer = quad(ring, aperture, cutoff)[0]
assert abs(inner / (inner + outer) - accepted) < 1e-7
# If every later event keeps the same share, the formula gives F*t/lambda
x_share = log_ratio(transport(thickness, drude, kept=accepted))
assert abs(x_share - accepted * x_true) < 2e-4
# Actual accepted fractions for n events from random deflections
samples = 10**6
position = np.zeros(samples, dtype=complex)
fractions = [1.0]
for _ in range(8):
    u = rng.random(samples)
    angle = theta_e * np.sqrt((1 + (cutoff / theta_e)**2)**u - 1)
    position += angle * np.exp(2j * np.pi * rng.random(samples))
    fractions.append(float(np.mean(np.abs(position) < aperture)))
x_aperture = math.log(np.dot(orders[:9], fractions) / orders[0])
assert abs(fractions[1] - accepted) < 0.002     # over five standard errors
assert abs(x_aperture - accepted * x_true) < 0.01
mfp_aperture = mfp / accepted

# Uneven thickness: average the zero-loss intensity over the illuminated area
mean_zero = quad(lambda t: math.exp(-t / mfp), thickness - spread,
                 thickness + spread)[0] / (2 * spread)
x_uneven = -math.log(mean_zero)
d = spread / mfp
assert abs(x_uneven - (x_true - math.log(math.sinh(d) / d))) < 1e-10

# One possible extra event at each face
entry = np.zeros(len(loss))
entry[0] = 1.0
entry = (1 - surface_prob) * entry + surface_prob * scatter(entry, drude)
leaving = transport(thickness, drude, start=entry)
leaving = (1 - surface_prob) * leaving + surface_prob * scatter(leaving, drude)
x_surface = log_ratio(leaving)
assert abs(x_surface - x_true + 2 * math.log(1 - surface_prob)) < 2e-4

# Counting noise: formula against repeated random counts
noise = math.sqrt((math.exp(x_true) - 1) / counts)
draws = rng.binomial(counts, math.exp(-x_true), 200000)
noise_sampled = np.std(np.log(counts / draws))
assert abs(noise_sampled / noise - 1) < 0.01

# Single-scattering estimates that ignore repeated events
share_total = 1 - ideal[0] / ideal.sum()
share_zero = ideal.sum() / ideal[0] - 1
assert share_total < x_true < share_zero

print(f"Mean free path: {mfp:.0f} nm; true thickness: {thickness:.0f} nm")
print(f"True t/lambda: {x_true:.4f}")
print(f"Beam energy: {beam_energy/1e3:.0f} keV")
print(f"Loss peak: {peak:.0f} eV; width: {width:.0f} eV")
for n in range(4):
    print(f"Probability of {n} events: {orders[n]:.4f}")
print(f"Layer error ratio, 2000 to 4000 layers: {error_ratio:.3f}")
print(f"Later rate tripled: P0 = {altered[0]:.4f}, P1 = {altered[1]:.4f}")
print(f"Ideal spectrum, I_0/I_t: {ideal[0]/ideal.sum():.4f}")
print(f"Ideal spectrum, ln(I_t/I_0): {x_ideal:.4f}")
print(f"Ideal spectrum, thickness: {x_ideal*mfp:.2f} nm")
print(f"Estimate lambda*(I_t-I_0)/I_t: {share_total*mfp:.1f} nm")
print(f"Estimate lambda*(I_t-I_0)/I_0: {share_zero*mfp:.1f} nm")
print(f"Resolution: {resolution:.1f} eV; zero-loss window to {split:.0f} eV")
print(f"Recorded I_0 per incident electron: {zero_loss:.4f}")
for w, total, value in zip(windows, totals, x_window):
    print(f"Window to {w} eV: I_t = {total:.4f}, "
          f"log ratio = {value:.4f}, t = {value*mfp:.2f} nm")
print(f"Elastic removal length: {removal_length:.0f} nm")
print(f"With removal, from I_t: {x_removed*mfp:.2f} nm")
print(f"With removal, from incident beam: {x_incident*mfp:.2f} nm")
print(f"Characteristic angle: {theta_e:.4f} mrad")
print(f"Aperture: {aperture:.0f} mrad; angular cutoff: {cutoff:.0f} mrad")
print(f"Accepted fraction F for one event: {accepted:.4f}")
for n in (2, 3):
    print(f"{n} events: sampled F_n = {fractions[n]:.3f}, "
          f"F^n = {accepted**n:.3f}")
print(f"Aperture log ratio: sampled {x_aperture:.4f}, "
      f"F*t/lambda {accepted*x_true:.4f}")
print(f"Mean free path for this aperture: {mfp_aperture:.1f} nm")
print(f"Thickness with aperture mean free path: {x_aperture*mfp_aperture:.1f} nm")
print(f"Thickness with full mean free path: {x_aperture*mfp:.1f} nm")
print(f"Thickness spread +/-{spread:.0f} nm: result {x_uneven*mfp:.2f} nm")
print(f"Surface event chance per face (rough): {surface_prob:.2f}")
print(f"Surface events, apparent thickness: {x_surface*mfp:.2f} nm")
print(f"Recorded electrons: {counts}")
print(f"Counting error in t/lambda: formula {noise:.6f}, "
      f"sampled {noise_sampled:.6f}")
print(f"Counting error in thickness: {noise*mfp:.3f} nm")
print(f"Thickness error from 10 % error in lambda: {0.1*mfp*x_true:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Mean free path: 150 nm; true thickness: 90 nm
True t/lambda: 0.6000
Beam energy: 200 keV
Loss peak: 17 eV; width: 4 eV
Probability of 0 events: 0.5488
Probability of 1 events: 0.3293
Probability of 2 events: 0.0988
Probability of 3 events: 0.0198
Layer error ratio, 2000 to 4000 layers: 2.000
Later rate tripled: P0 = 0.5488, P1 = 0.1918
Ideal spectrum, I_0/I_t: 0.5488
Ideal spectrum, ln(I_t/I_0): 0.6000
Ideal spectrum, thickness: 90.00 nm
Estimate lambda*(I_t-I_0)/I_t: 67.7 nm
Estimate lambda*(I_t-I_0)/I_0: 123.3 nm
Resolution: 1.0 eV; zero-loss window to 4 eV
Recorded I_0 per incident electron: 0.5505
Window to 50 eV: I_t = 0.9759, log ratio = 0.5725, t = 85.88 nm
Window to 100 eV: I_t = 0.9980, log ratio = 0.5949, t = 89.24 nm
Window to 400 eV: I_t = 1.0000, log ratio = 0.5969, t = 89.54 nm
Elastic removal length: 500 nm
With removal, from I_t: 90.00 nm
With removal, from incident beam: 117.00 nm
Characteristic angle: 0.0495 mrad
Aperture: 5 mrad; angular cutoff: 10 mrad
Accepted fraction F for one event: 0.8695
2 events: sampled F_n = 0.752, F^n = 0.756
3 events: sampled F_n = 0.651, F^n = 0.657
Aperture log ratio: sampled 0.5211, F*t/lambda 0.5217
Mean free path for this aperture: 172.5 nm
Thickness with aperture mean free path: 89.9 nm
Thickness with full mean free path: 78.2 nm
Thickness spread +/-30 nm: result 89.00 nm
Surface event chance per face (rough): 0.02
Surface events, apparent thickness: 96.06 nm
Recorded electrons: 1000000
Counting error in t/lambda: formula 0.000907, sampled 0.000907
Counting error in thickness: 0.136 nm
Thickness error from 10 % error in lambda: 9.0 nm
ALL CHECKS PASSED
```
